**Capture zones of random islands on a line: numerical tests**

For islands nucleated together at independent uniform points, the zone length $s$, in units of the mean spacing, has density $4s\,e^{-2s}$ when the number of islands $N$ is large. The program asserts that capture rates from a lattice random walk equal half the sum of the two neighbouring gaps. It compares 400,000 simulated zones with the cumulative law; the largest difference is 0.0018, and the simulated variance is 0.498. Further assertions cover the moments, the correlation of neighbouring zones, the length-weighted law for a random position, the finite-$N$ density (simulated for five islands), discrete sites and the arrival noise in cluster sizes. Successive nucleation under a mean-field rule, with a rate proportional to the fifth power of the gap length, is simulated separately and gives a variance of about 0.08, well below 0.5. For rough parameters of silver clusters on a graphite step, the output gives a mean zone of 20 nm and a most probable zone of 10 nm. The bound on new nuclei per gap is 0.03 for a step barrier of 0.20 eV and 1.4 for 0.30 eV, so it shows that new nuclei are few on average only for the lower barrier. Even there it does not protect the longest gaps.

## Program and output

```python
"""
Result under test: N islands nucleated together at uniform random points on a
line have capture zones (nearest-island cells) whose length s, in units of the
mean spacing, has density P(s) = 4 s exp(-2 s) when N is large.
Finite ring: P_N(s) = 4 s (N-1)(N-2)/N^2 (1-2s/N)^(N-3), 0 < s < N/2.
Symbols: gap = distance between neighbouring islands, zone = half the sum of
the two gaps beside an island, D = diffusion coefficient, F = arrival rate per
length of step, spacing = mean gap. Lengths in nm, energies in eV, times in s.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammainc

rng = np.random.default_rng(12345)


def density(s):
    return 4 * s * np.exp(-2 * s)


def cumulative(s):
    return 1 - (1 + 2 * s) * np.exp(-2 * s)


def density_ring(s, n):
    return 4 * s * (n - 1) * (n - 2) / n**2 * (1 - 2 * s / n)**(n - 3)


def random_ring(n):
    """Sorted points on a ring of length n, gaps to the right, and zones."""
    points = np.sort(rng.random(n) * n)
    gaps = np.diff(np.append(points, points[0] + n))
    return points, gaps, 0.5 * (gaps + np.roll(gaps, 1))


def largest_cdf_error(sample, cdf):
    ordered = np.sort(sample)
    ranks = (np.arange(ordered.size) + 0.5) / ordered.size
    return np.max(np.abs(ranks - cdf(ordered)))


# Rough typical inputs: silver clusters at defects of a graphite step
temperature = 300.0          # K
spacing = 20.0               # nm, mean distance between traps
step_length = 2000.0         # nm
site = 0.25                  # nm, hop length
terrace = 50.0               # nm, width feeding the step
flux = 0.05                  # atoms per nm^2 per s
duration = 2.0               # s
attempt = 1e13               # 1/s
barrier_step = 0.20          # eV, hop along the step
barrier_high = 0.30          # eV, less favourable choice
barrier_terrace = 0.10       # eV, hop on the terrace
energy_leave = 0.60          # eV, from step back to terrace
energy_detach = 1.20         # eV, from cluster or trap
atom_volume = 0.017          # nm^3
capture_number = 5.0         # dimensionless, pair meeting on the terrace
kT = constants.k * temperature / constants.e


def hop_rate(energy):
    return attempt * np.exp(-energy / kT)


# Capture rates from a random walk on a lattice ring with absorbing islands
sites = 600
traps = np.sort(rng.choice(sites, 30, replace=False))
free = np.setdiff1d(np.arange(sites), traps)
walk = np.zeros((sites, sites))
for i in range(sites):
    walk[i, (i + 1) % sites] += 0.5
    walk[i, (i - 1) % sites] += 0.5
matrix = np.eye(free.size) - walk[np.ix_(free, free)]
hit = np.linalg.solve(matrix, walk[np.ix_(free, traps)])
captured = 1 + hit.sum(axis=0)
lattice_gap = np.diff(np.append(traps, traps[0] + sites))
lattice_zone = 0.5 * (lattice_gap + np.roll(lattice_gap, 1))
capture_error = np.max(np.abs(captured - lattice_zone))
assert capture_error < 1e-8
# Total waiting time: g^3/(12 D) per gap with D = 1/2, less a lattice term g/6
waiting = np.linalg.solve(matrix, np.ones(free.size)).sum()
assert np.isclose(waiting, np.sum(lattice_gap**3 - lattice_gap) / 6, rtol=1e-8)

# Zone statistics of a large random ring
count = 400000
points, gaps, zones = random_ring(count)
cdf_error = largest_cdf_error(zones, cumulative)
assert cdf_error < 0.005
assert abs(zones.var() - 0.5) < 0.01
neighbour_correlation = np.corrcoef(zones, np.roll(zones, 1))[0, 1]
assert abs(neighbour_correlation - 0.5) < 0.015
assert abs(np.mean(gaps**3) - 6) < 0.3      # sampling error about 0.04
assert abs(np.mean(gaps**4) - 24) < 2.0     # sampling error about 0.3

# Moments and normalisation by quadrature
norm = quad(density, 0, np.inf)[0]
mean = quad(lambda s: s * density(s), 0, np.inf)[0]
variance = quad(lambda s: (s - mean)**2 * density(s), 0, np.inf)[0]
assert np.allclose([norm, mean, variance], [1, 1, 0.5], atol=1e-8)
grid = np.linspace(0, 6, 6001)
mode = grid[np.argmax(density(grid))]
assert abs(mode - 0.5) < 0.0011
median = brentq(lambda s: cumulative(s) - 0.5, 0.1, 3)
assert abs(np.median(zones) - median) < 0.01

# Zone that contains a random position: nearest island found by distance
probe = rng.random(count) * count
right = np.searchsorted(points, probe) % count
left = (right - 1) % count
right_distance = (points[right] - probe) % count
left_distance = (probe - points[left]) % count
nearest = np.where(right_distance < left_distance, right, left)
probed = zones[nearest]
assert largest_cdf_error(probed, lambda s: gammainc(3, 2 * s)) < 0.007
assert abs(probed.mean() - 1.5) < 0.02

# Finite ring: five islands, one tagged zone in each independent ring
small = 5
others = rng.random((200000, small - 1))
tagged = small * (others.min(axis=1) + 1 - others.max(axis=1)) / 2
for limit in (0.3, 0.7, 1.0, 1.5, 2.0):
    expected = quad(density_ring, 0, limit, args=(small,))[0]
    assert abs(np.mean(tagged < limit) - expected) < 0.006
number = int(round(step_length / spacing))
ring_mean = quad(lambda s: s * density_ring(s, number), 0, number / 2,
                 points=[1, 5, 10])[0]
ring_variance = quad(lambda s: (s - 1)**2 * density_ring(s, number), 0,
                     number / 2, points=[1, 5, 10])[0]
assert abs(ring_mean - 1) < 1e-7
assert abs(ring_variance - (number - 2) / (2 * (number + 1))) < 1e-7
ring_difference = np.max(np.abs(density_ring(grid, number) - density(grid)))

# Islands on discrete sites: geometric gaps, explicit convolution
occupied = site / spacing
steps = np.arange(1, 4001)
geometric = occupied * (1 - occupied)**(steps - 1)
pair = np.convolve(geometric, geometric)
discrete_s = occupied * np.arange(2, pair.size + 2) / 2
discrete_variance = np.sum(pair * discrete_s**2) - np.sum(pair * discrete_s)**2
assert abs(discrete_variance - (1 - occupied) / 2) < 1e-8

# Successive nucleation: rate g^5, position density x^2 (g-x)^2 within a gap
sequence = np.array([1.0])
for _ in range(3999):
    weights = np.cumsum(sequence**5)
    chosen = np.searchsorted(weights, rng.random() * weights[-1])
    part = rng.beta(3, 3) * sequence[chosen]
    rest = sequence[chosen] - part
    sequence[chosen] = part
    sequence = np.insert(sequence, chosen + 1, rest)
late_zones = 0.5 * (sequence + np.roll(sequence, 1))
late_variance = late_zones.var() / late_zones.mean()**2
assert late_variance < 0.25

# Island sizes: atoms land at random and reach either end of their gap
line_flux = flux * terrace
mean_size = line_flux * spacing * duration
ring_size = 20000
p2, g2, z2 = random_ring(ring_size)
landing = rng.random(int(round(mean_size * ring_size))) * ring_size
start = (np.searchsorted(p2, landing) - 1) % ring_size
fraction = ((landing - p2[start]) % ring_size) / g2[start]
target = np.where(rng.random(landing.size) < fraction,
                  (start + 1) % ring_size, start)
sizes = np.bincount(target, minlength=ring_size) / mean_size
size_noise = sizes.var() - z2.var()
assert abs(size_noise - 1 / mean_size) < 0.005

# Neglected effects for the example
diffusion = site**2 * hop_rate(barrier_step) / 2
diffusion_high = site**2 * hop_rate(barrier_high) / 2
new_nuclei = 2 * line_flux**2 * spacing**4 * duration / diffusion
new_nuclei_high = 2 * line_flux**2 * spacing**4 * duration / diffusion_high
transit = spacing**2 / (2 * diffusion)
escape = transit * hop_rate(energy_leave)
detachment = duration * hop_rate(energy_detach)
diffusion_terrace = site**2 * hop_rate(barrier_terrace) / 4
terrace_rate = capture_number * flux**2 * terrace**4 / (120 * diffusion_terrace)
terrace_nuclei = terrace_rate * terrace * spacing * duration
diameter = (6 * mean_size * atom_volume / np.pi)**(1 / 3)
diameters = diameter * zones**(1 / 3)
touching = np.mean(gaps * spacing < (diameters + np.roll(diameters, -1)) / 2)

print(f"Temperature {temperature:.0f} K; kT {kT:.5f} eV")
print(f"Mean trap spacing = mean zone: {spacing:.1f} nm = {10*spacing:.0f} angstrom")
print(f"Step length {step_length:.0f} nm; islands on it {number}")
print(f"Hop length {site:.2f} nm; terrace width {terrace:.0f} nm")
print(f"Flux {flux:.3f} atoms/(nm^2 s); duration {duration:.1f} s")
print(f"Attempt rate {attempt:.1e} 1/s; atom volume {atom_volume:.3f} nm^3")
print(f"Barriers: step {barrier_step:.2f}, terrace {barrier_terrace:.2f} eV")
print(f"Energies: leave step {energy_leave:.2f}, detach {energy_detach:.2f} eV")
print(f"Terrace capture number {capture_number:.1f}")
print(f"Norm {norm:.6f}; mean s {mean:.6f}; variance {variance:.6f}")
print(f"Most probable s {mode:.3f}; density there {density(mode):.4f}")
print(f"Most probable zone {mode*spacing:.1f} nm = {10*mode*spacing:.0f} angstrom")
print(f"Median s {median:.4f}; median zone {median*spacing:.2f} nm")
print(f"Standard deviation of zone {np.sqrt(variance)*spacing:.2f} nm")
print(f"Fraction with s < 1/2: {cumulative(0.5):.4f}")
print(f"Fraction with s > 2: {1-cumulative(2.0):.4f}")
print(f"Random-walk capture minus zone, largest: {capture_error:.1e} sites")
print(f"Simulated islands {count}; largest CDF error {cdf_error:.5f}")
print(f"Simulated variance of s {zones.var():.4f}")
print(f"Simulated correlation of neighbour zones {neighbour_correlation:.4f}")
print(f"Simulated mean s at a random position {probed.mean():.4f}")
print(f"Variance, successive nucleation (4000 islands): {late_variance:.4f}")
print(f"Finite ring of {number}: variance {ring_variance:.5f}")
print(f"Finite ring of {number}: largest density change {ring_difference:.5f}")
print(f"Discrete sites: variance {discrete_variance:.5f}")
print(f"Arrival rate per step length {line_flux:.2f} atoms/(nm s)")
print(f"Mean cluster size {mean_size:.0f} atoms; 1/size {1/mean_size:.4f}")
print(f"Simulated extra size variance from arrival noise {size_noise:.4f}")
print(f"Diameter of mean-size cluster {diameter:.2f} nm")
print(f"Diameter / spacing {diameter/spacing:.4f}")
print(f"Fraction of gaps closed by touching clusters {touching:.4f}")
print(f"Diffusion coefficient along step {diffusion:.3e} nm^2/s")
print(f"Bound on new nuclei per gap {new_nuclei:.4f}")
print(f"Same bound with step barrier {barrier_high:.2f} eV: {new_nuclei_high:.3f}")
print(f"Mean transit time to a cluster {transit:.3e} s")
print(f"Expected escapes from step per transit {escape:.2e}")
print(f"Diffusion coefficient on terrace {diffusion_terrace:.3e} nm^2/s")
print(f"Terrace nuclei per mean zone, estimate {terrace_nuclei:.2e}")
print(f"Detachments per bound atom during deposition {detachment:.2e}")
print("checks complete")
```

Running it gives:

```
Temperature 300 K; kT 0.02585 eV
Mean trap spacing = mean zone: 20.0 nm = 200 angstrom
Step length 2000 nm; islands on it 100
Hop length 0.25 nm; terrace width 50 nm
Flux 0.050 atoms/(nm^2 s); duration 2.0 s
Attempt rate 1.0e+13 1/s; atom volume 0.017 nm^3
Barriers: step 0.20, terrace 0.10 eV
Energies: leave step 0.60, detach 1.20 eV
Terrace capture number 5.0
Norm 1.000000; mean s 1.000000; variance 0.500000
Most probable s 0.500; density there 0.7358
Most probable zone 10.0 nm = 100 angstrom
Median s 0.8392; median zone 16.78 nm
Standard deviation of zone 14.14 nm
Fraction with s < 1/2: 0.2642
Fraction with s > 2: 0.0916
Random-walk capture minus zone, largest: 8.0e-13 sites
Simulated islands 400000; largest CDF error 0.00179
Simulated variance of s 0.4976
Simulated correlation of neighbour zones 0.4994
Simulated mean s at a random position 1.4988
Variance, successive nucleation (4000 islands): 0.0797
Finite ring of 100: variance 0.48515
Finite ring of 100: largest density change 0.01012
Discrete sites: variance 0.49375
Arrival rate per step length 2.50 atoms/(nm s)
Mean cluster size 100 atoms; 1/size 0.0100
Simulated extra size variance from arrival noise 0.0110
Diameter of mean-size cluster 1.48 nm
Diameter / spacing 0.0740
Fraction of gaps closed by touching clusters 0.0526
Diffusion coefficient along step 1.365e+08 nm^2/s
Bound on new nuclei per gap 0.0293
Same bound with step barrier 0.30 eV: 1.403
Mean transit time to a cluster 1.466e-06 s
Expected escapes from step per transit 1.22e-03
Diffusion coefficient on terrace 3.265e+09 nm^2/s
Terrace nuclei per mean zone, estimate 3.99e-04
Detachments per bound atom during deposition 1.39e-07
checks complete
```
